# Why capillary island free energies must be normalised at the monomer: verification in Python

```python
# Result under test: a capillary cluster free energy must be normalised at size one.
#   n_j = n_1 exp[(j-1) ln S - theta (sqrt(j)-1)]
# n_j: equilibrium density of j-atom islands; n_1: actual adatom density;
# S: n_1 over its value at coexistence with the 2D crystal;
# theta: edge free energy of a square island, divided by kT sqrt(j).
# Model: square lattice gas, nearest-neighbour bond, single-adatom kinetics.
# The rate from the shifted density is compared with a direct solution of the
# growth/decay chain and with sums over actual lattice cluster shapes.
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.linalg import eigh_tridiagonal

spacing_nm = 0.29
bond_eV = 0.25
hop_barrier_eV = 0.70
attempt_per_s = 1.0e13
temperature_K = 600.0
supersat = 3.0
largest = 80

kT = k_joule * temperature_K / charge
site_density = 1.0 / (spacing_nm * 1e-7) ** 2
bond = bond_eV / kT
w = 2 * bond
hop = attempt_per_s * np.exp(-hop_barrier_eV / kT)
sizes = np.arange(1, largest + 1)


def step_free_energy(b):
    """Step free energy per spacing over kT, by summing over kink heights."""
    u = np.exp(-b / 2)
    return b / 2 - np.log((1 + u) / (1 - u))


sigma = step_free_energy(bond)
theta = 4 * sigma

# Test: step free energy from periodic and antiperiodic spin strips.
width = 8
spins = 1 - 2 * ((np.arange(2 ** width)[:, None] >> np.arange(width)) & 1)
coupling = bond / 4


def top_eigenvalue(twist):
    neighbour = np.roll(spins, -1, axis=1).copy()
    neighbour[:, -1] *= twist
    row = coupling * np.sum(spins * neighbour, axis=1)
    matrix = np.exp(coupling * (spins @ spins.T)
                    + 0.5 * (row[:, None] + row[None, :]))
    return np.linalg.eigvalsh(matrix)[-1]


sigma_strip = np.log(top_eigenvalue(1) / top_eigenvalue(-1))
assert abs(sigma_strip - sigma) < 1e-5

# Test: monomer and dimer densities from all states of a 4x4 periodic lattice,
# below saturation so that the dilute phase is the stable one.
occ = ((np.arange(2 ** 16)[:, None] >> np.arange(16)) & 1).reshape(-1, 4, 4)
bonds = np.sum(occ * np.roll(occ, 1, 1) + occ * np.roll(occ, 1, 2), axis=(1, 2))
z_test = 0.3 * np.exp(-w)
weight = np.exp(occ.sum(axis=(1, 2)) * np.log(z_test) + bonds * bond)
weight /= weight.sum()


def isolated(cells):
    """Probability that exactly these connected cells form one cluster."""
    border = {((x + dx) % 4, (y + dy) % 4) for x, y in cells
              for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1))} - set(cells)
    good = np.ones(len(occ), dtype=bool)
    for x, y in cells:
        good &= occ[:, x, y] == 1
    for x, y in border:
        good &= occ[:, x, y] == 0
    return weight[good].sum()


monomer_ratio = isolated([(0, 0)]) / z_test
dimer_sum = isolated([(0, 0), (0, 1)]) + isolated([(0, 0), (1, 0)])
dimer_ratio = dimer_sum / (2 * z_test ** 2 * np.exp(bond))
assert abs(monomer_ratio - 1) < 2e-3
assert abs(dimer_ratio - 1) < 2e-3

# Cluster shape sums at coexistence: each boundary edge costs half a bond.
# Recursion over columns, for shapes whose every column is unbroken.
edge = np.exp(-bond / 2)
join = np.zeros((largest + 1, largest + 1))
for a in range(1, largest + 1):
    for b in range(1, largest + 1 - a):
        shift = np.arange(-(b - 1), a)
        overlap = np.minimum(a, shift + b) - np.maximum(0, shift)
        join[a, b] = np.sum(edge ** (a + b - 2.0 * overlap))
partial = np.zeros((largest + 1, largest + 1))
for n in range(1, largest + 1):
    partial[n, n] = edge ** (n + 2)
    for last in range(1, n):
        partial[n, last] = edge ** 2 * (partial[n - last] @ join[:, last])
shape_sum = partial[1:] @ edge ** np.arange(largest + 1)

# Test: explicit enumeration of every connected shape up to size ten.
steps = ((1, 0), (-1, 0), (0, 1), (0, -1))


def normalise(cells):
    x0 = min(c[0] for c in cells)
    y0 = min(c[1] for c in cells)
    return frozenset((x - x0, y - y0) for x, y in cells)


def unbroken_columns(cells):
    columns = {}
    for x, y in cells:
        columns.setdefault(x, []).append(y)
    return all(max(v) - min(v) + 1 == len(v) for v in columns.values())


shapes = {frozenset([(0, 0)])}
missing = []
for n in range(1, 11):
    full = restricted = 0.0
    for cells in shapes:
        edges = sum((x + dx, y + dy) not in cells
                    for x, y in cells for dx, dy in steps)
        full += edge ** edges
        if unbroken_columns(cells):
            restricted += edge ** edges
    assert abs(restricted / shape_sum[n - 1] - 1) < 1e-10
    missing.append(1 - restricted / full)
    if n < 10:
        shapes = {normalise(cells | {(x + dx, y + dy)})
                  for cells in shapes for x, y in cells for dx, dy in steps
                  if (x + dx, y + dy) not in cells}
assert max(missing) < 0.2


def log_densities(s):
    """Logarithms of cluster densities per site in each convention."""
    ln_s = np.log(s)
    ln_x = ln_s - w
    capillary = sizes * ln_s - theta * np.sqrt(sizes)
    return {"shifted": ln_x + capillary - capillary[0],
            "N0 prefactor": capillary,
            "n1 prefactor": ln_x + capillary,
            "lattice shapes": sizes * ln_s + np.log(shape_sum)}


def attachment(s):
    return 4 * np.sqrt(sizes) * hop * s * np.exp(-w)


def rate(log_n, s, last=largest):
    """Usual steady-state rate formula, in cm^-2 s^-1."""
    resistance = np.exp(-log_n[:last]) / attachment(s)[:last]
    return site_density / resistance.sum()


def chain_rate(s):
    """Solve the chain with unshifted energies and the real adatom density."""
    beta = attachment(s)
    energy = -sizes * np.log(s) + theta * np.sqrt(sizes)
    alpha = beta[:-1] * np.exp(np.diff(energy))
    diagonal = alpha + beta[1:]
    matrix = (np.diag(diagonal) - np.diag(beta[1:-1], -1)
              - np.diag(alpha[1:], 1))
    source = np.zeros(largest - 1)
    source[0] = beta[0] * s * np.exp(-w)
    density = np.linalg.solve(matrix, source)
    modes = eigh_tridiagonal(diagonal, -np.sqrt(beta[1:-1] * alpha[1:]),
                             eigvals_only=True)
    return site_density * beta[-1] * density[-1], 1 / modes[0]


densities = log_densities(supersat)
rates = {name: rate(v, supersat) for name, v in densities.items()}
direct, relaxation = chain_rate(supersat)
assert abs(direct / rates["shifted"] - 1) < 1e-7
assert abs(np.log(direct / rates["N0 prefactor"])) > 0.1
assert abs(np.log(direct / rates["n1 prefactor"])) > 0.1

# Test: closed rate formula and critical size against the discrete sum.
ln_s = np.log(supersat)
x1 = supersat * np.exp(-w)
n1 = site_density * x1
critical = (theta / (2 * ln_s)) ** 2
barrier = theta ** 2 / (4 * ln_s)
zeldovich = np.sqrt(theta / (8 * np.pi * critical ** 1.5))
closed = (2 * hop * n1 * x1 * np.sqrt(ln_s / np.pi)
          * np.exp(-barrier + theta - ln_s))
assert abs(closed / direct - 1) < 0.01
assert abs(sizes[np.argmin(densities["shifted"])] - critical) <= 1

# Test: on actual lattice shapes the shifted rate has the smallest error here.
errors = {name: abs(np.log(v / rates["lattice shapes"]))
          for name, v in rates.items() if name != "lattice shapes"}
assert errors["shifted"] < errors["N0 prefactor"]
assert errors["shifted"] < errors["n1 prefactor"]

# Test: the n1 prefactor adds a spurious power of the adatom density.
up, down = supersat * 1.001, supersat / 1.001
orders = {}
for name in densities:
    orders[name] = (np.log(rate(log_densities(up)[name], up)
                           / rate(log_densities(down)[name], down))
                    / np.log(up / down))
direct_order = (np.log(chain_rate(up)[0] / chain_rate(down)[0])
                / np.log(up / down))
assert abs(orders["n1 prefactor"] - direct_order - 1) < 1e-4
assert abs(orders["N0 prefactor"] - direct_order) < 1e-4

depletion = n1 / (direct * critical)
assert relaxation < 0.1 * depletion
truncation = rate(densities["shifted"], supersat, 60) / rates["shifted"] - 1
assert abs(truncation) < 1e-3

print(f"lattice spacing {spacing_nm} nm; bond {bond_eV} eV")
print(f"hop barrier {hop_barrier_eV} eV; attempt rate {attempt_per_s:.1e} 1/s")
print(f"temperature {temperature_K:.0f} K; supersaturation S {supersat}")
print(f"kT {kT:.5f} eV; w = 2 bond/kT {w:.4f}; ln S {ln_s:.4f}")
print(f"site density N0 {site_density:.4e} cm^-2")
print(f"adatom density n1 {n1:.4e} cm^-2; coverage {x1:.3e}")
print(f"hop rate to one given site {hop:.4e} 1/s")
print(f"step free energy/kT: formula {sigma:.6f}, strip {sigma_strip:.6f}")
print(f"step free energy {sigma * kT:.4f} eV per spacing; theta {theta:.4f}")
print(f"4x4 lattice / dilute formula: monomer {monomer_ratio:.5f}, "
      f"dimer {dimer_ratio:.5f}")
print("cluster densities in cm^-2 (shifted, N0 pref., n1 pref., lattice):")
for j in (1, 2, 4, 9, 17):
    row = [site_density * np.exp(v[j - 1]) for v in densities.values()]
    print(f"  size {j:2d}: " + "  ".join(f"{v:.3e}" for v in row))
for name in ("N0 prefactor", "n1 prefactor"):
    mismatch = np.exp(densities[name][0]) / x1
    print(f"monomer density / actual, {name}: {mismatch:.4e}")
print(f"critical size {critical:.2f} atoms; Zeldovich factor {zeldovich:.4f}")
print(f"barrier/kT: unshifted {barrier:.3f}, "
      f"shifted {barrier - theta + ln_s:.3f}")
print("nucleation rate J (cm^-2 s^-1), J/J_lattice, d ln J/d ln n1:")
for name, value in rates.items():
    print(f"  {name}: {value:.4e}, {value / rates['lattice shapes']:.3e}, "
          f"{orders[name]:.3f}")
print(f"J from direct chain solution {direct:.4e} cm^-2 s^-1")
print(f"J from closed formula {closed:.4e} cm^-2 s^-1")
print(f"correction factor for n1 prefactor {direct / rates['n1 prefactor']:.1f}")
print(f"correction factor for N0 prefactor {direct / rates['N0 prefactor']:.4f}")
for t in (500.0, 700.0):
    b = bond_eV * charge / (k_joule * t)
    th = 4 * step_free_energy(b)
    print(f"  same factors at {t:.0f} K, S = {supersat}: "
          f"{np.exp(th) / supersat:.1f}, {np.exp(th - 2 * b):.4f}")
print(f"shape-sum omission: size 9 {100 * missing[8]:.3f} %, "
      f"size 10 {100 * missing[9]:.3f} %")
print(f"adatom crowding, four neighbours: {400 * x1:.4f} %")
print(f"chain relaxation time {relaxation:.3e} s")
print(f"adatom density / (J x critical size) {depletion:.3e} s")
print(f"rate shift, chain cut at 60 instead of 80: {truncation:.2e}")
print("OK")
```

Running it gives:

```
lattice spacing 0.29 nm; bond 0.25 eV
hop barrier 0.7 eV; attempt rate 1.0e+13 1/s
temperature 600 K; supersaturation S 3.0
kT 0.05170 eV; w = 2 bond/kT 9.6704; ln S 1.0986
site density N0 1.1891e+15 cm^-2
adatom density n1 2.2517e+11 cm^-2; coverage 1.894e-04
hop rate to one given site 1.3190e+07 1/s
step free energy/kT: formula 2.238864, strip 2.238864
step free energy 0.1158 eV per spacing; theta 8.9555
4x4 lattice / dilute formula: monomer 0.99990, dimer 0.99985
cluster densities in cm^-2 (shifted, N0 pref., n1 pref., lattice):
  size  1: 2.252e+11  4.603e+11  8.716e+07  2.252e+11
  size  2: 1.654e+10  3.382e+10  6.404e+06  1.073e+10
  size  4: 7.845e+08  1.604e+09  3.037e+05  4.386e+08
  size  9: 2.460e+07  5.028e+07  9.521e+03  9.483e+06
  size 17: 6.914e+06  1.413e+07  2.676e+03  2.186e+06
monomer density / actual, N0 prefactor: 2.0441e+00
monomer density / actual, n1 prefactor: 3.8709e-04
critical size 16.61 atoms; Zeldovich factor 0.0725
barrier/kT: unshifted 18.250, shifted 10.394
nucleation rate J (cm^-2 s^-1), J/J_lattice, d ln J/d ln n1:
  shifted: 2.0376e+10, 2.808e+00, 18.067
  N0 prefactor: 4.1651e+10, 5.741e+00, 18.067
  n1 prefactor: 7.8873e+06, 1.087e-03, 19.067
  lattice shapes: 7.2553e+09, 1.000e+00, 17.607
J from direct chain solution 2.0376e+10 cm^-2 s^-1
J from closed formula 2.0376e+10 cm^-2 s^-1
correction factor for n1 prefactor 2583.4
correction factor for N0 prefactor 0.4892
  same factors at 500 K, S = 3.0: 23523.9, 0.6440
  same factors at 700 K, S = 3.0: 481.9, 0.3633
shape-sum omission: size 9 0.242 %, size 10 0.538 %
adatom crowding, four neighbours: 0.0757 %
chain relaxation time 7.944e-04 s
adatom density / (J x critical size) 6.652e-01 s
rate shift, chain cut at 60 instead of 80: 2.01e-08
OK
```
